Dear colleague,

An electron in a superlattice miniband does not run away in a steady uniform field: its energies form a ladder, and its mean position oscillates. The eight problems below derive both facts from one Hamiltonian, then apply them to your InGaAs/InAlAs superlattice at 30 kV/cm.

The premises hold throughout. The superlattice has period $d$ and infinitely many identical wells at $z=nd$, with $n$ any integer. Each well carries one orbital $|n\rangle$; the orbitals are orthonormal, and the position operator is diagonal in them with values $nd$. Hopping links nearest neighbours. Electrons are independent and do not scatter. The elementary charge is $e>0$, so the electron has charge $-e$. The field $F>0$ points along $+z$, which gives the electron a force $-eF$ and a potential energy $+eFz$. I write

$$\varepsilon=eFd,\qquad x=\frac{\Delta}{2eFd},\qquad \omega_B=\frac{eFd}{\hbar},$$

where $\Delta$ is the full width of the miniband.

## Problem 1. From the miniband to a chain

The miniband at zero field is $E(q)=-(\Delta/2)\cos(qd)$. Find the hopping energy that produces it, and write the stationary Schrödinger equation with the field switched on.

**Solution.** Let the state be $\sum_n c_n|n\rangle$ and let the hopping matrix element between neighbours be $-t$. With the orbital energy as zero, the field-free equation reads

$$-t\,(c_{n+1}+c_{n-1})=E\,c_n .$$

The Bloch wave $c_n=e^{iqdn}$ solves it with $E=-2t\cos(qd)$. Comparison with the given band yields $t=\Delta/4$. The energy runs from $-\Delta/2$ at $q=0$ to $+\Delta/2$ at $qd=\pi$, so $\Delta$ is indeed the full width.

The field adds the potential energy $eFnd=n\varepsilon$ at well $n$:

$$-\frac{\Delta}{4}\,(c_{n+1}+c_{n-1})+n\varepsilon\,c_n=E\,c_n .$$

I call this the chain equation. Its zero of energy is the centre of the miniband at well 0.

## Problem 2. Why the levels must repeat

Without solving the chain equation, show that a level at $E$ implies another at $E+eFd$. What does this argument leave open?

**Solution.** Take a solution $c_n$ with energy $E$ and move it by one well: $c'_n=c_{n-1}$. The chain equation for the old state, written at well $n-1$, is

$$-\frac{\Delta}{4}\,(c_n+c_{n-2})+(n-1)\varepsilon\,c_{n-1}=E\,c_{n-1}.$$

In terms of the moved state this becomes

$$-\frac{\Delta}{4}\,(c'_{n+1}+c'_{n-1})+n\varepsilon\,c'_n=(E+\varepsilon)\,c'_n .$$

The moved state is therefore a solution at $E+\varepsilon$. In physical terms, a shift by one period leaves the crystal unchanged and raises the potential energy by $eFd$.

The argument leaves three things open: whether normalisable solutions exist, where the ladder sits on the energy axis, and whether several ladders are interleaved. The next problem settles all three.

## Problem 3. The ladder and its amplitudes

Solve the chain equation for all normalisable states.

**Solution.** Pass to the phase $\theta=qd$ by the Fourier series

$$a(\theta)=\sum_n c_n e^{-in\theta},\qquad c_n=\frac{1}{2\pi}\int_0^{2\pi}a(\theta)\,e^{in\theta}\,d\theta .$$

Two translations are needed. Multiplying $c_n$ by $n$ corresponds to acting with $i\,d/d\theta$ on $a$. Replacing $c_n$ by $c_{n+1}+c_{n-1}$ corresponds to multiplying $a$ by $2\cos\theta$. The chain equation turns into a first-order differential equation,

$$-\frac{\Delta}{2}\cos\theta\;a+i\varepsilon\,\frac{da}{d\theta}=E\,a ,$$

whose solution, up to a constant factor, is

$$a(\theta)=\exp\!\left[-i\,\frac{E}{\varepsilon}\,\theta-ix\sin\theta\right].$$

By its definition as a Fourier series, $a$ has period $2\pi$ in $\theta$. The sine term respects this. The first term does so if and only if $E/\varepsilon$ is an integer $m$. Hence

$$E_m=m\,eFd .$$

This is the Wannier–Stark ladder. The amplitudes follow from the inverse transform:

$$c_n^{(m)}=\frac{1}{2\pi}\int_0^{2\pi}e^{i(n-m)\theta-ix\sin\theta}\,d\theta=J_{n-m}\!\left(\frac{\Delta}{2eFd}\right),$$

which is Bessel's integral for the function of integer order $n-m$.

No states are missing. The functions $e^{-im\theta}$ form a complete orthogonal set on the circle. Multiplying all of them by the common phase factor $e^{-ix\sin\theta}$ is a unitary operation, so the set stays complete and orthogonal. There is thus one ladder, with one level per well, and the continuous miniband has been replaced by discrete levels.

A direct check is available in real space. Inserting $c_n=J_{n-m}(x)$ and $E=m\varepsilon$ into the chain equation gives

$$J_{k+1}(x)+J_{k-1}(x)=\frac{2k}{x}\,J_k(x),\qquad k=n-m,$$

which is the standard recurrence of the Bessel functions.

The sign of the argument belongs to the convention chosen above. If you reverse the field, the potential energy becomes $-n\varepsilon$. The state centred at well $m$ then has energy $-m\varepsilon$ and amplitudes $J_{n-m}(-x)=J_{m-n}(x)$, the mirror image of the previous ones.

## Problem 4. The size of a ladder state

Find the mean position and the spread of the state $m$. Then find how the levels share the spectral weight of a single well.

**Solution.** Parseval's theorem turns sums over wells into averages over $\theta$. For the state $m$ we have $|a|=1$, so the sum of $J_{n-m}^2(x)$ over $n$ is 1 and the state is normalised. Differentiation gives

$$i\,\frac{da}{d\theta}=(m+x\cos\theta)\,a .$$

The average of $\cos\theta$ vanishes and that of $\cos^2\theta$ is $1/2$. Therefore

$$\langle n\rangle=m,\qquad \langle (n-m)^2\rangle=\frac{x^2}{2}.$$

The state $m$ is centred on well $m$, and its root-mean-square extent is $xd/\sqrt2=\Delta/(2\sqrt2\,eF)$. A stronger field compresses it.

A second length comes from energies. At well $n$ the tilted miniband covers the interval from $n\varepsilon-\Delta/2$ to $n\varepsilon+\Delta/2$. The level $m\varepsilon$ lies inside it when $|n-m|\le x$. The classically allowed stretch of the state therefore has the length

$$2xd=\frac{\Delta}{eF}.$$

This length will return as the path of a wave packet.

For the spectral weight, expand the retarded Green function at well $n$ in ladder states:

$$G^r_{nn}(E)=\sum_m\frac{J_{n-m}^2(x)}{E-m\varepsilon+i0^+},\qquad -\frac1\pi\,\mathrm{Im}\,G^r_{nn}(E)=\sum_m J_{n-m}^2(x)\,\delta(E-m\varepsilon).$$

The local density of states at well $n$ is a comb with spacing $eFd$ and strengths $J_{n-m}^2$. Its centre of gravity is $n\varepsilon$, and its variance is $\varepsilon^2x^2/2=\Delta^2/8$. The field has dropped out of the variance: it changes the number of lines that carry weight, and leaves their overall energy spread alone.

## Problem 5. Motion of the mean position

An electron starts in an arbitrary normalised state $c_n(0)$ for which $\sum_n n^2|c_n|^2$ is finite. Find its mean position at later times and the total distance it covers between turning points.

**Solution.** The ladder already fixes the period. Every energy is a multiple of $\varepsilon$, so each phase factor $e^{-im\omega_Bt}$ equals 1 at

$$T_B=\frac{2\pi}{\omega_B}=\frac{2\pi\hbar}{eFd},$$

and any initial state is restored completely. To see what happens in between, introduce the neighbour coherence

$$\kappa(t)=\sum_n c_n^*(t)\,c_{n+1}(t).$$

For a packet concentrated near one Bloch phase $\theta$, it is close to $e^{i\theta}$. The time-dependent equation is

$$i\hbar\,\dot c_n=n\varepsilon\,c_n-\frac{\Delta}{4}\,(c_{n+1}+c_{n-1}).$$

Differentiate $\kappa$ and insert this equation. The hopping terms cancel after a shift of the summation index. The potential terms leave the difference $(n+1)\varepsilon-n\varepsilon=\varepsilon$, so

$$i\hbar\,\dot\kappa=\varepsilon\,\kappa,\qquad \kappa(t)=\kappa(0)\,e^{-i\omega_Bt}.$$

With $\kappa(0)=|\kappa|e^{i\theta_0}$, the phase moves as $\theta_0-\omega_Bt$. This is the acceleration theorem $\hbar\dot q=-eF$. The modulus $|\kappa|$ is constant.

For the mean position, the potential terms cancel in the time derivative of $|c_n|^2$. Multiplying the hopping terms by $n$ and summing gives

$$\frac{d\langle n\rangle}{dt}=\frac{\Delta}{2\hbar}\,\mathrm{Im}\,\kappa(t)=\frac{\Delta}{2\hbar}\,|\kappa|\sin(\theta_0-\omega_Bt).$$

This is the group velocity of the miniband in wells per unit time, reduced by the factor $|\kappa|$. Integration over time and multiplication by $d$ yield

$$\langle z\rangle(t)=\langle z\rangle(0)+\frac{\Delta}{2eF}\,|\kappa|\,\bigl[\cos(\theta_0-\omega_Bt)-\cos\theta_0\bigr].$$

The mean position oscillates at $\omega_B=eFd/\hbar$. The bracket swings through a range of 2, so the distance between the turning points is

$$L=\frac{\Delta}{eF}\,|\kappa| .$$

By the Cauchy–Schwarz inequality $|\kappa|\le1$. Equality would require $c_{n+1}=\lambda c_n$ for all $n$ with $|\lambda|=1$, and such a state cannot be normalised. The length $\Delta/eF$ is thus an upper bound that a wave packet can approach and does not reach.

As an example, start at the bottom of the miniband, $\theta_0=0$. Then

$$\langle z\rangle(t)-\langle z\rangle(0)=-\frac{\Delta}{2eF}\,|\kappa|\,(1-\cos\omega_Bt).$$

The electron first moves against the field, as its negative charge demands, turns after half a period and comes back.

## Problem 6. How broad must the packet be?

Evaluate $|\kappa|$ for the Gaussian packet $c_n\propto\exp(-n^2/4s^2+i\theta_0n)$, where $s$ measures its width in wells.

**Solution.** The product of neighbouring amplitudes contains $n^2+(n+1)^2=2(n+\tfrac12)^2+\tfrac12$. Hence

$$|\kappa|=e^{-1/8s^2}\,R(s),\qquad R(s)=\frac{\sum_n e^{-(n+1/2)^2/2s^2}}{\sum_n e^{-n^2/2s^2}} .$$

Divided by $s$, both sums are Riemann sums of the same Gaussian integral with step $1/s$. Their ratio tends to 1 as $s$ grows, and so does $|\kappa|$. In this limit the path becomes $\Delta/eF$.

Take an assumed width $s=$ 3. Then $R$ differs from 1 by less than a millionth, and $|\kappa|=$ 0.986. A packet a few wells wide thus covers more than nine tenths of the limiting path.

## Problem 7. An electron released from one well

Now put the electron entirely into well 0 at $t=0$. Describe its motion.

**Solution.** All products $c_n^*c_{n+1}$ vanish at the start, so $\kappa=0$ and the mean position stays at well 0. The motion is in the width. In the phase representation the initial state is $a=1$, and the time-dependent equation is

$$i\hbar\,\frac{\partial a}{\partial t}=-\frac{\Delta}{2}\cos\theta\;a+i\varepsilon\,\frac{\partial a}{\partial\theta}.$$

Its solution with this starting value is

$$a(\theta,t)=\exp\!\bigl\{ix\,[\sin(\theta+\omega_Bt)-\sin\theta]\bigr\}
=\exp\!\bigl\{i\rho\cos(\theta+\tfrac12\omega_Bt)\bigr\},$$

with $\rho(t)=2x\sin(\omega_Bt/2)$. The Fourier integral over $\theta$ is again a Bessel function. Its phase drops out of the probability:

$$P_n(t)=J_n^2\!\left(2x\sin\frac{\omega_Bt}{2}\right).$$

Parseval's theorem, used as in Problem 4, gives $\langle n^2\rangle=\rho^2/2$. The root-mean-square width is

$$\sqrt{\langle z^2\rangle}=\frac{\Delta}{\sqrt2\,eF}\left|\sin\frac{\omega_Bt}{2}\right| .$$

The probability spreads symmetrically for half a period, then contracts into well 0 again. The same ladder therefore supports two motions. A packet with neighbour coherence swings, and an electron released from one well breathes. Both have the period $T_B$.

## Problem 8. Your superlattice at 30 kV/cm

Apply the results to an InGaAs/InAlAs superlattice in a field of 30 kV/cm. Find the level spacing, the oscillation frequency, the path and the make-up of the ladder states. Check whether ten wells on either side of a central one suffice to form the ladder, and say how the results respond to the field.

**Solution.** The Hamiltonian knows the superlattice through $d$ and $\Delta$ alone. I treat a model superlattice with an assumed period of 8 nm and an assumed miniband width of 60 meV. The numbers below belong to this model; with your own $d$ and $\Delta$ the same formulas give yours.

**Spacing and frequency.** The spacing is $eFd=$ 24.0 meV. The angular frequency is $\omega_B=$ 3.65 × 10¹³ s⁻¹, which corresponds to 5.80 THz and a period of 172 fs.

**Path.** The limiting path is $\Delta/eF=$ 20.0 nm, or 2.50 superlattice periods. The Gaussian packet of Problem 6 covers 19.7 nm between its turning points. An electron released from a single well keeps its mean position and reaches a largest root-mean-square width of 14.1 nm.

**Ladder states.** The Bessel argument is $x=\Delta/(2eFd)=$ 1.25. The amplitudes at a distance of $k=n-m$ wells from the centre are as follows.

| $k$ | amplitude $J_k(x)$ | probability $J_k^2(x)$ |
|---|---|---|
| 0 | 0.646 | 0.4172 |
| 1 | 0.511 | 0.2607 |
| 2 | 0.171 | 0.0293 |
| 3 | 0.037 | 0.0014 |

For negative $k$ the amplitude is $J_{-k}=(-1)^kJ_k$, and the probability is the same as for positive $k$. The central well and its two nearest wells on each side together hold a share of 0.9972 of the electron. By Problem 4, the squared amplitudes are also the strengths of the lines in the local density of states at one well: a main line at the energy of the well itself, and weaker ones displaced by multiples of 24.0 meV.

**Finite length.** Cut the chain so that $n$ runs from $-10$ to $10$, keep the field uniform and drop the hopping beyond the ends. Diagonalising this Hamiltonian puts the levels with $|m|\le5$ at $m\,eFd$ to within a millionth of the spacing. In the model, ten wells on either side are enough for the central part of the ladder.

**Tuning the field.** Doubling $F$ doubles the spacing and the frequency, and halves the period and the path. The product of spacing and limiting path does not depend on the field:

$$eFd\cdot\frac{\Delta}{eF}=\Delta\,d .$$

The slope of the spacing against $F$ is $ed$, so a measured slope gives you the period $d$. A measured limiting path at known field then gives the width $\Delta$. The limiting path shrinks to one superlattice period when $eFd=\Delta$, which the model reaches at 75.0 kV/cm. At your 30 kV/cm, the mean position of a broad packet swings over a distance approaching 20.0 nm, once every 172 fs.